# Tilt symmetry, the KPZ exponent relation, and where plating breaks it: a numerical check

```python
"""
Result under test: for Kardar-Parisi-Zhang (KPZ) growth
    dh/dt = nu h_xx + (lam/2) (h_x)^2 + noise (white in time)
tilt symmetry makes the large-scale exponents obey alpha + z = 2 whenever
the nonlinearity stays finite and nonzero under rescaling.
h: height, nu: smoothing, lam: nonlinearity, alpha: roughness exponent
(width ~ size^alpha), beta: growth exponent (width ~ time^beta),
z = alpha/beta: dynamic exponent.
Lattice surfaces have height steps +1 or -1; each bit of a 64-bit word
belongs to an independent copy of the surface.
The last part sizes plating effects that the KPZ equation leaves out.
"""
import numpy as np
import sympy as sp
from scipy import constants, integrate

rng = np.random.default_rng(20417)
FULL = np.uint64(2**64 - 1)
ONE = np.uint64(1)


# ---------- tilt symmetry of individual terms, by differentiation ----------
x, t = sp.symbols("x t", real=True)
nu_s, lam_s, tilt_s = sp.Rational(7, 10), sp.Rational(13, 10), sp.Rational(2, 5)
trial = sp.sin(2*x + t) + x**3*t/5 + sp.cos(x)*sp.exp(-t)
moved = {x: x + lam_s*tilt_s*t}
tilted = trial.subs(moved, simultaneous=True) + tilt_s*x + lam_s*tilt_s**2*t/2


def required_noise(h, extra):
    """Noise that would make h a solution with the extra term added."""
    return (sp.diff(h, t) - nu_s*sp.diff(h, x, 2)
            - lam_s*sp.diff(h, x)**2/2 - extra(h))


def symmetry_residual(extra):
    old = required_noise(trial, extra).subs(moved, simultaneous=True)
    new = required_noise(tilted, extra)
    points = [(0.3, 0.7), (-0.8, 0.4), (1.1, 0.9)]
    return max(abs(float((new - old).subs({x: a, t: b}).evalf()))
               for a, b in points)


residuals = {
    "KPZ terms only": symmetry_residual(lambda h: sp.Integer(0)),
    "surface diffusion": symmetry_residual(lambda h: -sp.diff(h, x, 4)/3),
    "height-dependent rate": symmetry_residual(lambda h: h/3),
    "conserved nonlinearity":
        symmetry_residual(lambda h: sp.diff(sp.diff(h, x)**2, x, 2)/3),
    "quartic slope term": symmetry_residual(lambda h: sp.diff(h, x)**4/3),
}
for label, value in residuals.items():
    if label in ("KPZ terms only", "surface diffusion"):
        assert value < 1e-10
    else:
        assert value > 1e-3

# Rescale an exact noiseless, unsmoothed solution; read off its nonlinearity.
b, lam_p, a_p, z_p = sp.symbols("b lambda alpha z", positive=True)
tp = sp.symbols("tp", positive=True)
parabola = -x**2/(2*lam_p*tp)
assert sp.simplify(sp.diff(parabola, tp) - lam_p*sp.diff(parabola, x)**2/2) == 0
scaled = b**(-a_p)*parabola.subs({x: b*x, tp: b**z_p*tp}, simultaneous=True)
lam_scaled = 2*sp.diff(scaled, tp)/sp.diff(scaled, x)**2
ratio = sp.simplify(lam_scaled/lam_p)
for trial_a, trial_z in ((0.5, 1.5), (0.5, 2.0), (-0.5, 2.0)):
    found = float(ratio.subs({b: 3, a_p: trial_a, z_p: trial_z, x: 1, tp: 1}))
    assert abs(found - 3**(trial_a + trial_z - 2)) < 1e-10


# ---------- speed of a tilted noisy KPZ surface ----------
def tilt_speed_gain(lam, tilt, dt=0.01, steps=6000):
    """Speed gain in lattice units with nu = D = 1 and shared noise."""
    h = np.zeros((2, 32, 128))
    imposed = np.array([0.0, tilt])[:, None, None]
    for _ in range(steps):
        right = np.roll(h, -1, axis=2) - h + imposed
        left = np.roll(right, 1, axis=2)
        square = (right*right + right*left + left*left)/3
        kick = np.sqrt(2*dt)*rng.standard_normal((32, 128))
        h += dt*(right - left + 0.5*lam*square) + kick
    means = h.mean(axis=(1, 2))
    return (means[1] - means[0])/(steps*dt)


lam_bare, tilt_test = 2.0, 1.0
speed_gain = tilt_speed_gain(lam_bare, tilt_test)
speed_formula = lam_bare*tilt_test**2/2
# Tolerance covers sampling error and first-order time stepping.
assert abs(speed_gain/speed_formula - 1) < 0.04


# ---------- exponents from growing lattice surfaces ----------
def random_words(shape):
    return rng.integers(0, 2**64 - 1, size=shape, dtype=np.uint64, endpoint=True)


def steps_of_copy(words, copy):
    return ((words >> np.uint64(copy)) & ONE).astype(np.int32)*2 - 1


def ring_width2(slopes):
    total = 0.0
    for copy in range(64):
        heights = np.cumsum(steps_of_copy(slopes, copy), axis=1)
        total += heights.var(axis=1).mean()
    return total/64


def run_ring(batches, size, times, rule):
    """Squared widths for rule 'growth', 'symmetric' or 'frozen'."""
    even = np.zeros((batches, size//2), dtype=np.uint64)
    odd = np.full_like(even, FULL)
    fast_sites = [random_words(even.shape) for _ in range(2)]
    widths = []
    for step in range(1, max(times) + 1):
        for half in (0, 1):
            first = even if half == 0 else odd
            second = odd if half == 0 else np.roll(even, -1, axis=1)
            chance = random_words(even.shape)
            if rule == "frozen":
                chance &= fast_sites[half] | random_words(even.shape)
            if rule == "symmetric":
                move = (first ^ second) & chance
            else:
                move = ~first & second & chance
            first ^= move
            if half == 0:
                odd ^= move
            else:
                even ^= np.roll(move, 1, axis=1)
        if step in times:
            slopes = np.stack((even, odd), axis=-1).reshape(batches, size)
            widths.append(ring_width2(slopes))
    return np.array(widths)


def plane_width2(slope_x, slope_y):
    total = 0.0
    for copy in range(64):
        edge = steps_of_copy(slope_x[:, :, 0], copy)
        base = np.cumsum(edge, axis=1) - edge
        heights = np.cumsum(steps_of_copy(slope_y, copy), axis=2)
        heights = heights + base[:, :, None]
        total += heights.var(axis=(1, 2)).mean()
    return total/64


def run_plane(batches, size, times):
    """Valleys of a two-dimensional surface fill with probability 1/2."""
    i, j = np.indices((size, size))
    start = np.where((i + j) % 2 == 0, FULL, np.uint64(0)).astype(np.uint64)
    slope_x = np.repeat(start[None], batches, axis=0)
    slope_y = slope_x.copy()
    widths = []
    for step in range(1, max(times) + 1):
        move = random_words(slope_x.shape)
        move &= slope_x
        move &= slope_y
        move &= ~np.roll(slope_x, 1, axis=1)
        move &= ~np.roll(slope_y, 1, axis=2)
        slope_x ^= move
        slope_x ^= np.roll(move, -1, axis=1)
        slope_y ^= move
        slope_y ^= np.roll(move, -1, axis=2)
        if step in times:
            widths.append(plane_width2(slope_x, slope_y))
    return np.array(widths)


def exponent(width2, factor):
    """Exponent of the width; differences remove a constant in width^2."""
    return np.log((width2[2] - width2[1])/(width2[1] - width2[0]))/(2*np.log(factor))


ring_times = (32, 256, 2048)
ring = {}
for rule in ("growth", "symmetric"):
    beta = exponent(run_ring(1, 32768, ring_times, rule), 8)
    plateau = [run_ring(16384//size, size, (1200, 1600, 2000), rule).mean()
               for size in (16, 32, 64)]
    alpha = exponent(plateau, 2)
    ring[rule] = (alpha, beta, alpha/beta, alpha + alpha/beta)
beta_frozen = exponent(run_ring(1, 32768, ring_times, "frozen"), 8)

beta_2d = exponent(run_plane(1, 384, (16, 96, 576)), 6)
plateau_2d = []
for size, batches, total_steps in ((8, 160, 1000), (20, 40, 2000), (50, 8, 6000)):
    sample_times = tuple(range(total_steps//3, total_steps + 1, total_steps//12))
    plateau_2d.append(run_plane(batches, size, sample_times).mean())
alpha_2d = exponent(plateau_2d, 2.5)
z_2d = alpha_2d/beta_2d
sum_2d = alpha_2d + z_2d

# Tolerances cover sampling noise and the small sizes; z amplifies both.
assert abs(ring["growth"][3] - 2) < 0.12
assert abs(ring["symmetric"][3] - 2.5) < 0.17
assert beta_frozen > ring["growth"][1] + 0.1
assert abs(sum_2d - 2) < 0.2
assert 1.4 < z_2d < 1.8


# ---------- depletion: flat-surface formula against a wavy boundary ----------
def depletion_rate(k, layer, kinetic_length):
    """Growth rate of a ripple divided by mean deposition speed."""
    q = k/np.tanh(k*layer)
    return q/(1 + kinetic_length*q)


def wavy_boundary_rate(k, layer, kinetic_length, ripple=1e-3, modes=7):
    """Solve steady diffusion above a ripple by matching on the true surface."""
    place = np.linspace(0, 2*np.pi/k, 80, endpoint=False)
    surface = ripple*np.cos(k*place)
    slope = -ripple*k*np.sin(k*place)
    stretch = np.sqrt(1 + slope**2)
    values, fluxes = [surface - layer], [np.ones_like(place)]
    for n in range(1, modes):
        m = n*k
        scale = np.sinh(m*layer)
        down = np.sinh(m*(layer - surface))/scale
        deriv_z = -m*np.cos(m*place)*np.cosh(m*(layer - surface))/scale
        deriv_x = -m*np.sin(m*place)*down
        values.append(np.cos(m*place)*down)
        fluxes.append(deriv_z - slope*deriv_x)
    values, fluxes = np.array(values).T, np.array(fluxes).T
    matrix = kinetic_length*fluxes - stretch[:, None]*values
    coeff = np.linalg.lstsq(matrix, stretch, rcond=None)[0]
    growth = fluxes @ coeff
    return 2*np.mean(growth*np.cos(k*place))/(ripple*growth.mean())


for k_test, kin_test in ((0.5, 0.4), (2.0, 0.4), (4.0, 3.0)):
    direct = wavy_boundary_rate(k_test, 1.0, kin_test)
    assert abs(direct/depletion_rate(k_test, 1.0, kin_test) - 1) < 1e-3

# ---------- copper plating example, rough typical inputs ----------
faraday = constants.e*constants.N_A
current = 10.0                  # mA/cm2
molar_volume = 7.1              # cm3/mol
bath = 0.6                      # mol/L
diffusivity = 5e-6              # cm2/s
layer_um = 50.0
patch, wide_patch = 200.0, 1000.0       # nm
height = 20.0                   # nm
grain_spread = 0.01
memory = 10.0                   # s

speed = current*10*molar_volume*1e-6/(2*faraday)*1e9       # nm/s
limit = 2*faraday*diffusivity*1e-4*bath*1e3/(layer_um*1e-6)/10
fraction = current/limit
time_patch = patch**2/(speed*height)
thick_patch = speed*time_patch
height_wide = height*(wide_patch/patch)**alpha_2d
time_wide = time_patch*(wide_patch/patch)**(2 - alpha_2d)
thick_wide = speed*time_wide
assert abs(time_wide/(wide_patch**2/(speed*height_wide)) - 1) < 1e-10


def depletion_gain(width_nm, thick_nm, load):
    kinetic = layer_um*1e3*(1 - load)/load
    return thick_nm*depletion_rate(2*np.pi/width_nm, layer_um*1e3, kinetic)


high_load = 0.8
gain_patch = depletion_gain(patch, thick_patch, fraction)
gain_wide = depletion_gain(wide_patch, thick_wide, fraction)
gain_high = depletion_gain(wide_patch, thick_wide, high_load)
slope_typical = height/patch
drift_ratio = speed*slope_typical*memory/patch


def memory_loss(q):
    """Lost noise strength: exponential memory, Gaussian patches, drift q."""
    return integrate.quad(lambda s: np.exp(-s)*(-np.expm1(-0.5*(q*s)**2)),
                          0, 60, epsabs=1e-13)[0]


loss = memory_loss(drift_ratio)
assert abs(loss/drift_ratio**2 - 1) < 0.02
slope_error = 1 - (np.sqrt(1 + slope_typical**2) - 1)/(slope_typical**2/2)

for label, value in residuals.items():
    print(f"tilt residual, {label}: {value:.2e} (dimensionless)")
print(f"tilt test: nonlinearity {lam_bare:.1f}, slope {tilt_test:.1f} (lattice units)")
print(f"speed gain simulated: {speed_gain:.3f} (lattice units)")
print(f"speed gain lam*slope^2/2: {speed_formula:.3f} (lattice units)")
for rule, name in (("growth", "1D KPZ growth"), ("symmetric", "1D linear control")):
    a, be, zz, total = ring[rule]
    print(f"{name}: alpha {a:.3f}, beta {be:.3f}, z {zz:.2f}, alpha+z {total:.2f}")
print(f"1D growth with frozen site rates: effective beta {beta_frozen:.2f}")
print(f"2D KPZ growth: alpha {alpha_2d:.3f}, beta {beta_2d:.3f}")
print(f"2D KPZ growth: z {z_2d:.2f}, alpha+z {sum_2d:.2f}")
print(f"current density: {current:.0f} mA/cm2")
print(f"copper molar volume: {molar_volume:.1f} cm3/mol")
print(f"copper ion concentration: {bath:.1f} mol/L")
print(f"ion diffusivity: {diffusivity:.0e} cm2/s")
print(f"diffusion layer: {layer_um:.0f} um")
print(f"deposition speed = lambda: {speed:.2f} nm/s")
print(f"limiting current density: {limit:.0f} mA/cm2")
print(f"fraction of limiting current: {fraction:.3f}")
print(f"kinetic length: {layer_um*(1 - fraction)/fraction:.0f} um")
print(f"first patch: width {patch:.0f} nm, height {height:.0f} nm")
print(f"first patch nonlinear time: {time_patch:.0f} s")
print(f"first patch thickness: {thick_patch:.0f} nm")
print(f"wide patch: width {wide_patch:.0f} nm, height {height_wide:.1f} nm")
print(f"wide patch nonlinear time: {time_wide:.0f} s")
print(f"wide patch thickness: {thick_wide:.0f} nm")
print(f"depletion growth exponent, first patch: {gain_patch:.4f}")
print(f"depletion growth exponent, wide patch: {gain_wide:.3f}")
print(f"same thickness at {high_load:.1f} of limiting current: {gain_high:.2f}")
print(f"frozen grain-rate difference: {100*grain_spread:.0f} %")
print(f"grain height difference if slopes did not limit it, first patch: {grain_spread*thick_patch:.0f} nm")
print(f"grain height difference if slopes did not limit it, wide patch: {grain_spread*thick_wide:.0f} nm")
print(f"additive memory time: {memory:.0f} s")
print(f"drift in memory time / patch width: {drift_ratio:.4f}")
print(f"noise strength lost by that drift, for noise as wide as the patch: {100*loss:.3f} %")
print(f"typical slope: {slope_typical:.2f}")
print(f"small-slope error of quadratic term: {100*slope_error:.2f} %")
print("checks complete")
```

It prints:

```
tilt residual, KPZ terms only: 3.61e-16 (dimensionless)
tilt residual, surface diffusion: 3.61e-16 (dimensionless)
tilt residual, height-dependent rate: 1.78e-01 (dimensionless)
tilt residual, conserved nonlinearity: 1.73e+00 (dimensionless)
tilt residual, quartic slope term: 4.80e+00 (dimensionless)
tilt test: nonlinearity 2.0, slope 1.0 (lattice units)
speed gain simulated: 1.004 (lattice units)
speed gain lam*slope^2/2: 1.000 (lattice units)
1D KPZ growth: alpha 0.495, beta 0.326, z 1.52, alpha+z 2.02
1D linear control: alpha 0.499, beta 0.246, z 2.03, alpha+z 2.53
1D growth with frozen site rates: effective beta 0.54
2D KPZ growth: alpha 0.384, beta 0.240
2D KPZ growth: z 1.60, alpha+z 1.99
current density: 10 mA/cm2
copper molar volume: 7.1 cm3/mol
copper ion concentration: 0.6 mol/L
ion diffusivity: 5e-06 cm2/s
diffusion layer: 50 um
deposition speed = lambda: 3.68 nm/s
limiting current density: 116 mA/cm2
fraction of limiting current: 0.086
kinetic length: 529 um
first patch: width 200 nm, height 20 nm
first patch nonlinear time: 544 s
first patch thickness: 2000 nm
wide patch: width 1000 nm, height 37.1 nm
wide patch nonlinear time: 7320 s
wide patch thickness: 26933 nm
depletion growth exponent, first patch: 0.0038
depletion growth exponent, wide patch: 0.051
same thickness at 0.8 of limiting current: 2.13
frozen grain-rate difference: 1 %
grain height difference if slopes did not limit it, first patch: 20 nm
grain height difference if slopes did not limit it, wide patch: 269 nm
additive memory time: 10 s
drift in memory time / patch width: 0.0184
noise strength lost by that drift, for noise as wide as the patch: 0.034 %
typical slope: 0.10
small-slope error of quadratic term: 0.25 %
checks complete
```
